**Flicker-noise corner of a copper wire**

The program evaluates \(f_c=\alpha V^2/(4k_BTRN)\), where \(\alpha\) is the Hooge parameter, \(V\) the voltage across the wire, \(R\) its resistance, \(T\) the temperature and \(N\) the number of conduction electrons. For the stated wire it prints 2851 Hz. Hooge's law and the value of \(\alpha\) are inputs and are not tested. The program asserts that solved resistor networks reproduce the power-fraction rule and carry the \(1/N\) law from independent equal blocks over to the whole wire, that quadrature reproduces the thermal spectrum, and that root finding on the two spectra gives the same corner. It also asserts that a noiseless series load leaves the corner unchanged if the source is raised to keep the wire voltage at \(V\), the peak self-heating against a boundary-value solution, and the excess-noise formula against an energy integral. Random-lattice calculations on a flat strip give conductance spreads of 0.38 and 0.40 \(e^2/h\) per spin at two disorder strengths. The second value sets a rough size for the interference noise. This estimate lets the strip stand for a cube and assumes that all scatterers rearrange, so the true share of the flicker noise could be several times larger than the printed 5 %, or much smaller. The output shows that current density and the meaning of \(\alpha\) move the corner far more than heating or excess noise does.

## Program and output

```python
"""Flicker-noise corner of a copper wire.
Result under test: f_c = alpha V^2 / (4 kB T R N), the frequency at which
Hooge noise alpha V^2/(N f) equals thermal noise 4 kB T R (one-sided spectra).
alpha: Hooge parameter, V: voltage across wire, R: resistance, T: temperature,
N: number of conduction electrons. SI units inside; engineering units printed.
Hooge's law itself is an empirical input and is not tested here.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq

kB, e, hbar, m, h = const.k, const.e, const.hbar, const.m_e, const.h

# Inputs; lattice edge, phonon resistivity and current limit are rough values
alpha, V, R, T = 0.002, 0.010, 125.0, 300.0
width, height, length = 20e-9, 20e-9, 1e-6
lattice_edge = 0.3615e-9
rho_phonon = 1.7e-8
j_limit = 2e10
liner = 2e-9

area = width * height
volume = area * length
n = 4 / lattice_edge**3
N = n * volume
current = V / R
j = current / area
rho = R * area / length
thermal = 4 * kB * T * R
corner = alpha * V**2 / (thermal * N)


# Resistor networks: sensitivity of the total resistance to each block
def solve_network(edges, values):
    """Resistance from node 0 to the last node, and power fractions."""
    size = max(max(pair) for pair in edges) + 1
    lap = np.zeros((size, size))
    for (a, b), r in zip(edges, values):
        lap[a, a] += 1 / r
        lap[b, b] += 1 / r
        lap[a, b] -= 1 / r
        lap[b, a] -= 1 / r
    inject = np.zeros(size - 1)
    inject[0] = 1.0
    pot = np.append(np.linalg.solve(lap[:-1, :-1], inject), 0.0)
    power = np.array([(pot[a] - pot[b])**2 / r
                      for (a, b), r in zip(edges, values)])
    return pot[0], power / pot[0]


def log_sensitivities(edges, values):
    step, result = 1e-4, []
    for i in range(len(values)):
        up, down = np.array(values, float), np.array(values, float)
        up[i] *= np.exp(step)
        down[i] *= np.exp(-step)
        result.append(np.log(solve_network(edges, up)[0]
                             / solve_network(edges, down)[0]) / (2 * step))
    return np.array(result)


bridge = [(0, 1), (0, 2), (1, 2), (1, 3), (2, 3)]
bridge_values = [1.0, 2.0, 3.0, 4.0, 5.0]
assert np.allclose(log_sensitivities(bridge, bridge_values),
                   solve_network(bridge, bridge_values)[1], atol=1e-7)

sections, across = 10, 4
uniform = [(s, s + 1) for s in range(sections) for _ in range(across)]
sens = log_sensitivities(uniform, np.ones(len(uniform)))
block_electrons = N / len(uniform)
relative_noise = alpha / block_electrons * np.sum(sens**2)  # at 1 Hz
assert np.isclose(relative_noise, alpha / N, rtol=1e-6)

# Same wire with three of four blocks missing in one section
notched = [(s, s + 1) for s in range(sections)
           for _ in range(1 if s == 5 else across)]
sens_notch = log_sensitivities(notched, np.ones(len(notched)))
notch_factor = len(notched) * np.sum(sens_notch**2)
assert notch_factor > 1.5

# Thermal noise from equipartition and relaxation of a capacitor
C = 1e-15
sigma_V = np.sqrt(kB * T / C)


def boltzmann(v):
    return np.exp(-C * v**2 / (2 * kB * T))


norm = quad(boltzmann, -10 * sigma_V, 10 * sigma_V, epsabs=0)[0]
second = quad(lambda v: v**2 * boltzmann(v),
              -10 * sigma_V, 10 * sigma_V, epsabs=0)[0]
variance = second / norm
assert np.isclose(variance, kB * T / C, rtol=1e-7)
for w in (0.0, 0.4, 1.3):  # w = omega R C
    transform = quad(lambda s: np.exp(-s) * np.cos(w * s), 0, 40)[0]
    spectrum = 4 * variance * R * C * transform
    assert np.isclose(spectrum, thermal / (1 + w**2), rtol=1e-6)


# Corner: crossing of spectra, with flicker noise taken from the network
def log_ratio(log_f):
    return np.log(relative_noise * V**2 / np.exp(log_f) / thermal)


crossing = np.exp(brentq(log_ratio, np.log(1e-3), np.log(1e9)))
assert np.isclose(crossing, corner, rtol=1e-6)
tau = m / (n * e**2 * rho)
mobility = e * tau / m
field = V / length
assert np.isclose(crossing, alpha * e * mobility * field**2 / (4 * kB * T),
                  rtol=1e-6)
power_per_electron = V * current / N
assert np.isclose(crossing, alpha * power_per_electron / (4 * kB * T),
                  rtol=1e-6)
assert 2500 < corner < 3500

# At fixed wire voltage a noiseless series load scales both noises alike
load = 1000.0
source = V * (R + load) / R


def wire_voltage(resistance, emf):
    return (source - emf) / (resistance + load) * resistance + emf


dR, dE = 1e-3 * R, 1e-4
slope_R = (wire_voltage(R + dR, 0) - wire_voltage(R - dR, 0)) / (2 * dR)
slope_E = (wire_voltage(R, dE) - wire_voltage(R, -dE)) / (2 * dE)
loaded = alpha / N * (R * slope_R)**2 / (thermal * slope_E**2)
assert np.isclose(loaded, corner, rtol=1e-5)

# Self-heating, ends at T, conductivity Lorenz*T/rho, no loss through sides
lorenz = np.pi**2 / 3 * (kB / e)**2
grid = np.linspace(0, 1, 41)
guess = np.vstack([np.full(grid.size, T), 0.5 - grid])
heat = solve_bvp(lambda u, y: np.vstack([V**2 / lorenz * y[1] / y[0],
                                         -np.ones_like(u)]),
                 lambda ya, yb: np.array([ya[0] - T, yb[0] - T]),
                 grid, guess, tol=1e-8)
assert heat.success
T_max = np.sqrt(T**2 + V**2 / (4 * lorenz))
assert abs(heat.sol(0.5)[0] - T_max) < 1e-4
mean_rise = quad(lambda u: heat.sol(u)[0] - T, 0, 1)[0]

# Noise of a diffusive wire whose electrons exchange no energy inside it
bias = e * V / (kB * T)
energy = np.linspace(-40, 40, 16001)
nodes, weights = np.polynomial.legendre.leggauss(4)


def fermi(x):
    return 1 / (np.exp(x) + 1)


noise_ratio = 0.0
for node, weight in zip((nodes + 1) / 2, weights / 2):
    f = (1 - node) * fermi(energy) + node * fermi(energy - bias)
    noise_ratio += weight * np.sum(f * (1 - f)) * (energy[1] - energy[0])
closed = 2 / 3 + (bias / 2) / np.tanh(bias / 2) / 3
assert np.isclose(noise_ratio, closed, rtol=1e-7)


# Conductance fluctuations of coherent random lattices (one spin, e^2/h)
def transmissions(disorder, samples, rng, W=16, L=32, E=-0.5):
    idx = np.arange(1, W + 1)
    modes = np.sqrt(2 / (W + 1)) * np.sin(np.pi * np.outer(idx, idx) / (W + 1))
    x = (E + 2 * np.cos(np.pi * idx / (W + 1))) / 2
    root = np.sqrt(np.abs(x**2 - 1))
    surface = np.where(np.abs(x) < 1, x - 1j * root, x - np.sign(x) * root)
    lead = (modes * surface) @ modes.T
    gamma = 1j * (lead - lead.conj().T)
    base = E * np.eye(W) + np.eye(W, k=1) + np.eye(W, k=-1)
    left, through = lead, None
    for s in range(L):
        site = disorder * (rng.random((samples, W)) - 0.5)
        inverse = base - site[:, :, None] * np.eye(W) - left
        if s == L - 1:
            inverse = inverse - lead
        left = np.linalg.inv(inverse)
        through = left if through is None else through @ left
    dagger = through.conj().transpose(0, 2, 1)
    product = gamma @ through @ gamma @ dagger
    return np.trace(product, axis1=1, axis2=2).real, int(np.sum(np.abs(x) < 1))


rng = np.random.default_rng(7)
clean, open_modes = transmissions(0.0, 1, rng)
assert abs(clean[0] - open_modes) < 1e-8
weak, _ = transmissions(1.0, 500, rng)
strong, _ = transmissions(1.6, 500, rng)
assert weak.mean() > 1.4 * strong.mean()
assert 0.2 < weak.std() < 0.6 and 0.2 < strong.std() < 0.6

# Copper length scales and rough size of interference noise
v_fermi = hbar * (3 * np.pi**2 * n)**(1 / 3) / m
free_path = v_fermi * tau
diffusion = v_fermi**2 * tau / 3
E_fermi = m * v_fermi**2 / 2


def density(E):
    return (2 * m * E)**1.5 / (3 * np.pi**2 * hbar**3)


dos = (density(1.001 * E_fermi) - density(0.999 * E_fermi)) / (0.002 * E_fermi)
assert np.isclose(diffusion, 1 / (rho * e**2 * dos), rtol=1e-5)
tau_phonon = m / (n * e**2 * rho_phonon)
coherence = np.sqrt(diffusion * tau_phonon)
thermal_length = np.sqrt(hbar * diffusion / (kB * T))
boxes = volume / coherence**3
box_conductance = coherence / rho
box_fluctuation = 2 * e**2 / h * strong.std()
interference = (box_fluctuation / box_conductance)**2 / boxes
hooge_variance = alpha / N * np.log(1e12)
interference_share = interference / hooge_variance
assert coherence < 2 * free_path and interference_share < 0.3

# Only the phonon part of the resistivity fluctuates
rho_rest = rho - rho_phonon
d = 1e-4
phonon_weight = np.log((rho_rest + rho_phonon * np.exp(d))
                       / (rho_rest + rho_phonon * np.exp(-d))) / (2 * d)
assert np.isclose(phonon_weight, rho_phonon / rho, rtol=1e-6)
liner_factor = area / ((width - 2 * liner) * (height - liner))
V_limit = j_limit * rho * length

print(f"Hooge parameter: {alpha:.3f}")
print(f"wire width, height, length: {width*1e9:.0f}, {height*1e9:.0f}, "
      f"{length*1e9:.0f} nm")
print(f"resistance: {R:.0f} ohm; voltage: {V*1e3:.0f} mV; T: {T:.0f} K")
print(f"copper lattice edge (rough): {lattice_edge*1e9:.4f} nm")
print(f"electron density: {n*1e-6:.3e} cm^-3")
print(f"wire volume: {volume*1e27:.3e} nm^3")
print(f"conduction electrons N: {N:.3e}")
print(f"resistivity of wire: {rho*1e8:.2f} uohm cm")
print(f"current: {current*1e6:.1f} uA")
print(f"current density: {j*1e-10:.1f} MA/cm^2")
print(f"flicker spectrum at 1 Hz: {alpha*V**2/N:.3e} V^2/Hz")
print(f"thermal spectrum: {thermal:.3e} V^2/Hz")
print(f"thermal noise amplitude: {np.sqrt(thermal)*1e9:.2f} nV/sqrt(Hz)")
print(f"total amplitude at corner: {np.sqrt(2*thermal)*1e9:.2f} nV/sqrt(Hz)")
print(f"corner from formula: {corner:.0f} Hz = {corner*1e-3:.2f} kHz")
print(f"corner from crossing of spectra: {crossing:.0f} Hz")
print(f"Joule power: {V*current*1e6:.2f} uW")
print(f"Joule power per electron: {power_per_electron/e:.3e} eV/s")
print(f"thermal energy kB T: {kB*T/e*1e3:.2f} meV")
print(f"mobility: {mobility*1e4:.1f} cm^2/Vs; field: {field*1e-2:.0f} V/cm")
print(f"corner with alpha ten times smaller: {corner/10:.0f} Hz")
print(f"corner with alpha ten times larger: {corner*10:.0f} Hz")
print(f"notch test, blocks in notched section: 1 of {across}, "
      f"sections: {sections}")
print(f"notch test, noise over uniform-current law: {notch_factor:.2f}")
print(f"peak self-heating: {T_max-T:.2f} K; mean: {mean_rise:.2f} K")
print(f"excess noise without energy exchange: {(noise_ratio-1)*100:.2f} %")
print(f"quantum ratio h f_c/(kB T): {h*corner/(kB*T):.1e}")
print(f"phonon resistivity (rough): {rho_phonon*1e8:.1f} uohm cm")
print(f"corner if only phonon part fluctuates: "
      f"{corner*phonon_weight**2:.0f} Hz")
print(f"liner on sides and bottom: {liner*1e9:.0f} nm; "
      f"corner factor at fixed R: {liner_factor:.2f}")
print(f"corner with liner: {corner*liner_factor:.0f} Hz")
print(f"rough operating current limit: {j_limit*1e-10:.0f} MA/cm^2")
print(f"voltage at that limit: {V_limit*1e3:.2f} mV; "
      f"corner: {corner*(V_limit/V)**2:.1f} Hz")
print(f"mean free path: {free_path*1e9:.1f} nm")
print(f"coherence length: {coherence*1e9:.1f} nm")
print(f"thermal length: {thermal_length*1e9:.1f} nm")
print(f"lattice test, weak disorder: mean {weak.mean():.2f}, "
      f"spread {weak.std():.2f} e^2/h")
print(f"lattice test, strong disorder: mean {strong.mean():.2f}, "
      f"spread {strong.std():.2f} e^2/h")
print(f"coherent boxes in wire: {boxes:.0f}")
print(f"ohmic conductance of one box within wire: {box_conductance:.3f} S")
print(f"interference relative variance (rough): {interference:.1e}")
print(f"Hooge relative variance, 12 decades: {hooge_variance:.1e}")
print(f"interference share of flicker (strip): {interference_share*100:.0f} %")
print("all tests passed")
```

Printed output:

```
Hooge parameter: 0.002
wire width, height, length: 20, 20, 1000 nm
resistance: 125 ohm; voltage: 10 mV; T: 300 K
copper lattice edge (rough): 0.3615 nm
electron density: 8.467e+22 cm^-3
wire volume: 4.000e+05 nm^3
conduction electrons N: 3.387e+07
resistivity of wire: 5.00 uohm cm
current: 80.0 uA
current density: 20.0 MA/cm^2
flicker spectrum at 1 Hz: 5.905e-15 V^2/Hz
thermal spectrum: 2.071e-18 V^2/Hz
thermal noise amplitude: 1.44 nV/sqrt(Hz)
total amplitude at corner: 2.04 nV/sqrt(Hz)
corner from formula: 2851 Hz = 2.85 kHz
corner from crossing of spectra: 2851 Hz
Joule power: 0.80 uW
Joule power per electron: 1.474e+05 eV/s
thermal energy kB T: 25.85 meV
mobility: 14.7 cm^2/Vs; field: 100 V/cm
corner with alpha ten times smaller: 285 Hz
corner with alpha ten times larger: 28514 Hz
notch test, blocks in notched section: 1 of 4, sections: 10
notch test, noise over uniform-current law: 4.00
peak self-heating: 1.70 K; mean: 1.13 K
excess noise without energy exchange: 0.41 %
quantum ratio h f_c/(kB T): 4.6e-10
phonon resistivity (rough): 1.7 uohm cm
corner if only phonon part fluctuates: 330 Hz
liner on sides and bottom: 2 nm; corner factor at fixed R: 1.39
corner with liner: 3960 Hz
rough operating current limit: 2 MA/cm^2
voltage at that limit: 1.00 mV; corner: 28.5 Hz
mean free path: 13.2 nm
coherence length: 13.1 nm
thermal length: 13.3 nm
lattice test, weak disorder: mean 6.26, spread 0.38 e^2/h
lattice test, strong disorder: mean 3.48, spread 0.40 e^2/h
coherent boxes in wire: 180
ohmic conductance of one box within wire: 0.261 S
interference relative variance (rough): 7.9e-11
Hooge relative variance, 12 decades: 1.6e-09
interference share of flicker (strip): 5 %
all tests passed
```
